# Topological charge of Weyl-type phonon nodes

Each problem below stops at a **Predict** line. Write down your guess before reading the solution.

**Conventions.** Near a node of frequency $\omega_0$ at wavevector $\mathbf k_0$, set $\mathbf q=\mathbf k-\mathbf k_0$. The branches are the eigenvalues of a small matrix $\delta\omega(\mathbf q)$ with normalised eigenvectors $u$. The Berry connection is $\mathbf A=i\langle u|\nabla_{\mathbf q}u\rangle$, and the Chern number $C$ of a branch is the outward flux of $\nabla\times\mathbf A$ through a closed surface around the node, divided by $2\pi$. The charge $Q$ of a node in a given gap is the sum of $C$ over the branches of the node below that gap. Spin matrices $\mathbf S$ are in units of $\hbar$ and serve as matrices acting on polarisation vectors.

## Problem 1. Flux from one branch

Let $\delta\omega=v\,\mathbf q\cdot\mathbf S$ with $v>0$. Find $C$ for the branch of helicity $m$, where $(\hat{\mathbf q}\cdot\mathbf S)u=mu$.

**Predict:** does $C$ depend on $v$ or on the radius of the sphere?

**Solution.** With polar angles $\theta,\varphi$ of $\mathbf q$, rotate the state $|m\rangle$ from the $z$ axis to $\hat{\mathbf q}$:
$$u=e^{-i\varphi S_z}e^{-i\theta S_y}|m\rangle .$$
The connection has the angular components
$$A_\theta=\langle m|S_y|m\rangle=0,$$
$$A_\varphi=\langle m|\,(S_z\cos\theta-S_x\sin\theta)\,|m\rangle=m\cos\theta .$$
The flux density in the angles is $\partial_\theta A_\varphi=-m\sin\theta$, so
$$C_m=\frac1{2\pi}\int_0^{2\pi}\!d\varphi\int_0^\pi\!d\theta\,(-m\sin\theta)=-2m .$$
Neither $v$ nor the radius enters. The magnitude is $2|m|$.

## Problem 2. From branches to gaps

Find the charges for $S=1/2$ and $S=1$. Then let the velocity be anisotropic, $\delta\omega=\mathbf p\cdot\mathbf S$ with $\mathbf p=V\mathbf q$ and $V$ a real invertible matrix.

**Predict:** a spin-1 node has two gaps. Are their charges equal or opposite?

**Solution.** For $v>0$ the lowest branch has $m=-S$.

| Node | $C$ from lowest to highest branch | $Q$ in each gap |
|---|---|---|
| $S=1/2$ | $+1,\,-1$ | $+1$ |
| $S=1$ | $+2,\,0,\,-2$ | $+2,\,+2$ |

The middle branch adds nothing, so the two spin-1 gaps have equal charges.

For the anisotropic node, $V$ maps a sphere in $\mathbf q$ to a closed surface around $\mathbf p=0$. It keeps the orientation if $\det V>0$ and reverses it if $\det V<0$. Every charge in the table is therefore multiplied by the sign of $\det V$.

More generally, write a two-branch node as $\mathbf d(\mathbf q)\cdot\boldsymbol\sigma$, with Pauli matrices $\boldsymbol\sigma=2\mathbf S$. Its charge is the signed number of times that $\hat{\mathbf d}$ covers the unit sphere as $\mathbf q$ runs over a sphere around the node.

## Problem 3. The sum over the zone

A gap is open except at isolated nodes. Show that their charges sum to zero.

**Predict:** what happens to the Chern number of a plane of constant $k_z$ as the plane sweeps past a node?

**Solution.** Let $c(k_z)$ be the total Chern number of the branches below the gap on such a plane, with its normal along $+z$. Take two planes enclosing some nodes. The fluxes through the side faces of the zone cancel by periodicity, which leaves
$$c(k_z^{\rm above})-c(k_z^{\rm below})=\sum_{\rm enclosed}Q .$$
After one reciprocal period $c$ returns to its initial value, so $\sum Q=0$ over the zone.

For example, a spin-1 node with $Q=+2$ can be compensated by one fourfold node made of two copies of $-v\,\mathbf q\cdot\mathbf S$ with $S=1/2$. Each copy gives $-1$ in the middle gap.

## Problem 4. Where are the nodes in a model of trigonal Te?

Model trigonal tellurium in space group $P3_121$, with three atoms per cell on a helical chain. Atom $j=0,1,2$ sits at height $jc/3$ and azimuth $2\pi j/3$. Let $\mathbf a_j$ be the in-plane lattice vector of length $a$ at that azimuth, with $\mathbf a_0$ along $x$.

Each atom moves along $z$ with one displacement coordinate. A spring $K_1$ couples the displacements of neighbours along the chain. A spring $K_2$ couples atom $j$ to its copies at $\pm\mathbf a_j$. With mass $M$, $\kappa_i=K_i/M>0$ and $\phi=k_zc$, the matrix $\Lambda$ whose eigenvalues are $\lambda=\omega^2$ has
$$\Lambda_{jj}=d_j=2\kappa_1+2\kappa_2\,[1-\cos(\mathbf k\cdot\mathbf a_j)],\qquad \Lambda_{j,j+1}=-\kappa_1e^{i\phi/3},$$
with $j$ counted modulo 3 and $\Lambda$ Hermitian. Find all degeneracies.

**Predict:** the point group 32 has order 6, and the squares of its irreducible dimensions sum to 6. Can it enforce a threefold node at $\Gamma$?

**Solution.** It cannot, because a dimension of 3 would already contribute 9. Look for double roots.

At a double root, $\lambda-\Lambda$ has rank at most 1, so all its $2\times2$ minors vanish. With $p=\kappa_1e^{i\phi/3}$, one minor gives
$$(\lambda-d_0)\,p-(p^*)^2=0\quad\Rightarrow\quad\lambda-d_0=\kappa_1e^{-i\phi}.$$
The cyclic minors give the same for $d_1$ and $d_2$. Since the left side is real, $\phi=0$ or $\pi$, and all $d_j$ equal a common value $d$.

- At $\phi=0$ the roots are $d-2\kappa_1,\ d+\kappa_1,\ d+\kappa_1$, so branches 2 and 3 meet.
- At $\phi=\pi$ they are $d-\kappa_1,\ d-\kappa_1,\ d+2\kappa_1$, so branches 1 and 2 meet.

Equal $d_j$ require three equal cosines. Because $\mathbf a_0+\mathbf a_1+\mathbf a_2=0$, the phases $\mathbf k\cdot\mathbf a_j$ must then all be $0$, all $-2\pi/3$ or all $+2\pi/3$, modulo $2\pi$. These are the in-plane positions of $\Gamma$, $K=(4\pi/3a,0)$ and $K'=-K$.

The gap between branches 2 and 3 therefore closes at $\Gamma$, $K$ and $K'$ in the plane $k_z=0$, and nowhere else.

## Problem 5. The charges in the Te model

Find $Q$ at these three nodes, and the resulting surface arcs.

**Predict:** time reversal maps $K$ to $K'$ and preserves the charge. What must $\Gamma$ carry if $K$ carries $-1$?

**Solution.** Use the chain modes $|l\rangle=(1,e^{2\pi il/3},e^{4\pi il/3})/\sqrt3$. At $k_z=0$ the degenerate pair is $l=\pm1$. The chain part of $\Lambda$ is diagonal in $l$ with eigenvalues $2\kappa_1\{1-\cos[(\phi+2\pi l)/3]\}$. To first order in $q_z$ it gives the pair
$$d_z=\frac{\kappa_1c}{\sqrt3}\,q_z .$$
The springs $K_2$ shift both modes equally and couple them by
$$d_x-id_y=\langle+1|\Lambda|-1\rangle=-\frac{2\kappa_2}{3}\sum_j e^{2\pi ij/3}\cos(\mathbf k\cdot\mathbf a_j).$$
Coupling to $l=0$ acts on the pair in second order, so it does not change the leading terms below.

**At $K$**, expanding the cosines to first order gives
$$d_x-id_y=-\frac{\sqrt3}{2}\kappa_2a\,(q_x+iq_y).$$
Hence $d_x\propto-q_x$, $d_y\propto+q_y$ and $d_z\propto+q_z$, with positive factors. This is an anisotropic spin-1/2 node with $\det V<0$, so $Q_K=-1$. At $K'$ both $d_x$ and $d_y$ change sign, the determinant keeps its sign, and $Q_{K'}=-1$.

**At $\Gamma$** the first-order terms cancel in the plane, and
$$d_x-id_y=\frac{\kappa_2a^2}{4}(q_x-iq_y)^2 .$$
When $\mathbf q$ circles the $z$ axis once, $(d_x,d_y)$ circles twice in the same sense, while $d_z$ has the sign of $q_z$. Thus $\hat{\mathbf d}$ covers the sphere twice and $Q_\Gamma=+2$. This node has two branches and is quadratic in the plane, so its charge of 2 comes from double winding, not from $m=\pm1$.

The zone sum closes:
$$Q_\Gamma+Q_K+Q_{K'}=2-1-1=0 .$$

**Numbers for the model.** Take $M=$ 127.6 amu and the assumed parameters $K_1=$ 25 N/m, $K_2=$ 5 N/m, $a=$ 4.5 Å and $c=$ 6 Å. The node energies are
$$\hbar\omega_\Gamma=\hbar\sqrt{3\kappa_1},\qquad \hbar\omega_K=\hbar\sqrt{3(\kappa_1+\kappa_2)},$$
that is, 12.4 meV and 13.6 meV. Since $\delta\omega=\delta\lambda/(2\omega_K)$ to first order, the two branches at $K$ separate from their mean with slopes
$$\pm\frac{\kappa_1c}{2\sqrt3\,\omega_K}\ \text{along } z,\qquad \pm\frac{\sqrt3\,\kappa_2a}{4\,\omega_K}\ \text{in the plane},$$
or ±992 m/s and ±223 m/s. The cone is steeper along the chain, but its charge still has magnitude 1.

**Surface arcs.** Consider a surface normal to $z$ that keeps the in-plane periodicity. The characteristic polynomial is
$$\det(\lambda-\Lambda)=\prod_j(\lambda-d_j)-\kappa_1^2\sum_j(\lambda-d_j)+2\kappa_1^3\cos\phi .$$
As $\phi$ moves from 0 towards $\pi$, the last term falls, so the highest root rises and the middle root falls. At each in-plane wavevector away from the nodes, a frequency can therefore be chosen between branches 2 and 3 for every $k_z$.

Draw a loop around the projection of $\Gamma$ and extend it along $k_z$ into a closed tube. The lower two branches have a Chern number of magnitude 2 on this tube. By bulk–boundary correspondence, a net two surface branches cross the chosen frequency around the loop. The same argument gives a net one around $K$ and one around $K'$. The arrangement with the fewest arcs has two: one from $\Gamma$ to $K$ and one from $\Gamma$ to $K'$.